# Tight Gaussian exponents for Dirac s states at point and Gaussian nuclei: verification in Python

```python
# Radial Dirac 1s (kappa=-1) in an even-tempered, kinetically balanced Gaussian basis
# L=r exp(-a r^2), S=r^2 exp(-a r^2), a_k=a_0 beta^k, h=ln beta; atomic units inside.
# Claims: point nucleus, (P,Q)->A r^g (1,q), g=sqrt(1-Z^2/c^2),
#   leading order for a_max >> alpha_c = (2c^2/Z)^2:
#   E(a_max)-E(infinite basis) = C(Z,beta) A^2 a_max^(-g), C = Schur complement of the
#   massless Toeplitz matrix on the dropped tail; needed exponent (C A^2/eps)^(1/g),
#   provided that this value is itself >> alpha_c.
# Gaussian nucleus V=-Z erf(sqrt(zeta) r)/r: order n in Z/c needs exponents <= n zeta,
#   error = A^2 zeta^(-g) Phi(a_max/zeta) to leading order for alpha_c << a_max < zeta only;
#   far tail (a_max >> zeta) falls as a_max^(-2 x0), from alternating modes.
import numpy as np, mpmath as mp
from scipy.constants import physical_constants as pc, fine_structure
from scipy.special import gamma as G, gammaln, erf
from scipy.linalg import lu_factor, lu_solve
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
LD = np.longdouble
c = 1/fine_structure; Eh = pc['Hartree energy in eV'][0]; a0 = pc['Bohr radius'][0]*1e10
Z = 68.0; mass_number = 166; eps_eV = 1e-3; eps = eps_eV/Eh
g = np.sqrt(1-(Z/c)**2); q = -Z/(c*(1+g)); E1 = -Z*Z/(1+g)
A2 = (1+g)*(2*Z)**(2*g+1)/(2*G(2*g+1))
rms = (0.836*mass_number**(1/3)+0.570)*1e-5; zeta = 1.5/(rms/a0)**2

def build(al, zt, cc, mass=True):
    al = np.asarray(al, LD); p = al[:, None]+al[None, :]; sp = np.sqrt(LD(np.pi))
    SL = sp/(4*p*np.sqrt(p)); SS = 3*sp/(8*p*p*np.sqrt(p))
    if zt is None:
        VL = -Z/(2*p); VS = -Z/(2*p*p)
    else:
        f = np.sqrt(zt/(p+zt)); VL = -Z*f/(2*p); VS = -Z*f*(1/(2*p*p)+1/(4*p*(p+zt)))
    D = -2*cc*al[None, :]*SS; O = 0*p
    return (np.block([[VL, D.T], [D, VS-(2*cc*cc*SS if mass else O)]]),
            np.block([[SL, O], [O, SS]]))

class Basis:
    def __init__(s, beta, anchor, zt=None, cc=c):
        k = np.arange(np.ceil(np.log(4/anchor)/np.log(beta)), np.log(1e19/anchor)/np.log(beta))
        s.al = anchor*beta**k; s.N = len(k); H, S = build(s.al, zt, cc)
        w = np.r_[cc*np.sqrt(s.al)+Z*Z, cc*np.sqrt(s.al)+2*cc*cc]
        s.d = 1/np.sqrt(np.diag(S)*w)
        s.H = H*s.d[:, None]*s.d[None, :]; s.S = S*s.d[:, None]*s.d[None, :]; s.ref = {}
    def solve(s, n, guess):   # inverse iteration, Rayleigh quotient in extended precision
        i = np.r_[0:n, s.N:s.N+n]; H = s.H[np.ix_(i, i)]; S = s.S[np.ix_(i, i)]
        Sd = S.astype(float); x = np.ones(2*n); E = LD(guess)
        for _ in range(3):
            sig = E+LD(1e-6); M = H-sig*S; lu = lu_factor(M.astype(float))
            for _ in range(4):
                x = lu_solve(lu, Sd@x); x /= np.linalg.norm(x)
            xl = x.astype(LD); nn = xl@(S@xl); E = sig+xl@(M@xl)/nn
        return E, (xl*s.d[i]/np.sqrt(nn)).astype(float)
    def full(s, guess):
        if guess not in s.ref: s.ref[guess] = s.solve(s.N, guess)
        return s.ref[guess]
    def err(s, n, guess=E1): return float(s.solve(n, guess)[0]-s.full(guess)[0])
    def n_at(s, a): return int(np.searchsorted(s.al, a*(1-1e-9)))+1

# matrix elements against quadrature
Ht, St = build([0.7, 1.9], 3.0, c); Hp, _ = build([0.7, 1.9], None, c)
for n, (i, j) in ((2, (0, 1)), (4, (2, 3))):
    base = lambda r: r**n*np.exp(-2.6*r*r)
    m = 2*c*c*St[i, j] if n == 4 else 0
    assert abs(quad(base, 0, 9)[0]/St[i, j]-1) < 1e-9
    assert abs(quad(lambda r: -Z*base(r)/r, 0, 9)[0]/(Hp[i, j]+m)-1) < 1e-9
    assert abs(quad(lambda r: -Z*erf(3**.5*r)*base(r)/r, 0, 9)[0]/(Ht[i, j]+m)-1) < 1e-9
Lf = lambda r: r*mp.exp(-1.9*r*r)
dq = mp.quad(lambda r: r*r*mp.exp(-0.7*r*r)*c*(mp.diff(Lf, r)-Lf(r)/r), [0, 1, 3, 9])
assert abs(float(dq)/Hp[2, 1]-1) < 1e-9
assert abs(quad(lambda x: A2*(1+q*q)*(x/Z)**(2*g)*np.exp(-2*x)/Z, 0, 60)[0]-1) < 1e-8

# trapezoid rule for the Gaussian transform and its aliasing term
h = np.log(2.0); s_ = (1-g)/2; om = 2*np.pi/h; u = 0.3+h*np.arange(-2500, 60)
for r in (0.8, 1.0, 1.37):
    lhs = h*np.sum(np.exp(s_*u-np.exp(u)*r*r))*r**(2*s_)/G(s_)-1
    assert abs(lhs-2*(G(s_-1j*om)*(np.exp(0.3)*r*r)**(1j*om)).real/G(s_)) < 1e-12
alias = 2*abs(G(s_-1j*om))/G(s_)

# Toeplitz symbol: regular root and alternating roots
def ssum(nu, mu, alt=False):
    m = np.arange(-3000, 3001); t = np.abs(m*h/2)
    w = np.exp(mu*m*h-nu*(t+np.log1p(np.exp(-2*t))-np.log(2)))
    return np.sum(w*(1-2*(m % 2))) if alt else np.sum(w)
K = c*G(2.5)*2**-2.5
det = lambda mu, alt=False: (Z*Z/32*ssum(1, mu, alt)*ssum(2, mu, alt)
                             - K*K*ssum(2.5, mu-.25, alt)*ssum(2.5, mu+.25, alt))
mu0 = brentq(det, 0.3, 0.48, xtol=1e-14); assert abs(2*mu0-g) < 1e-7
uL, uS = 1/G((1-g)/2), q/G(1-g/2)
assert abs(K*ssum(2.5, g/2-.25)*uL/(Z/8*ssum(2, g/2)*uS)+1) < 1e-7
assert abs(K*ssum(2.5, g/2+.25)*uS/(Z/4*ssum(1, g/2)*uL)+1) < 1e-7
x0 = brentq(lambda x: ssum(2.5, x, True), 0.3, 0.9)
sigma = brentq(lambda x: det(x, True), 0.15, 0.45); assert sigma < g/2

def schur_C(beta, M):
    k = np.arange(-M, M+1); al = beta**k.astype(float); T, _ = build(al, None, c, mass=False)
    d = np.r_[np.sqrt(al), al].astype(LD); T = T*d[:, None]*d[None, :]
    x = np.log(beta)*np.r_[uL*al**(-g/2), uS*al**(-g/2)]
    t = np.r_[k > 0, k > 0]; Td = T.astype(float); de = np.where(t, x, 0.0)
    de[~t] = -np.linalg.solve(Td[np.ix_(~t, ~t)], Td[np.ix_(~t, t)]@x[t])
    de = de.astype(LD); return float(de@(T@de))
C2, C16 = schur_C(2.0, 60), schur_C(1.6, 90)
assert abs(schur_C(2.0, 45)/C2-1) < 1e-5 and abs(schur_C(1.6, 70)/C16-1) < 1e-5
assert abs(C16) < abs(C2)

# 2s energy and amplitude from the terminating series
Nq = np.sqrt(2+2*g); lam = Z/Nq; E2 = c*c*(Nq/2-1)
p1, q1 = np.linalg.solve([[-Z, -c*(g+2)], [c*g, -Z]], [E2-c*lam*q, c*lam+(2*c*c+E2)*q])
assert abs(c*lam*q1/(E2*p1)-1) < 1e-9
A2s = 1/sum(w*G(2*g+1+j)/(2*lam)**(2*g+1+j)
            for j, w in enumerate((1+q*q, 2*(p1+q*q1), p1*p1+q1*q1)))

# point nucleus: diagonalisation against the law
P2 = Basis(2.0, a0**2); P16 = Basis(1.6, a0**2)
ratio = lambda B, C, n, A=A2, E=E1: B.err(n, E)/(C*A*B.al[n-1]**-g)
n = P2.n_at(1e12); ra, rb = ratio(P2, C2, n), ratio(P2, C2, n+1)
r2s = (ratio(P2, C2, n, A2s, E2)+ratio(P2, C2, n+1, A2s, E2))/2
assert abs((ra+rb)/2-1) < 0.03 and abs(ra-1) < 0.15 and abs(r2s-1) < 0.03
n16 = P16.n_at(1e12); r16 = ratio(P16, C16, n16); assert abs(r16-1) < 0.02
na, nb = P16.n_at(1e9), P16.n_at(1e11)
dev_slope = (np.log((ratio(P16, C16, nb)-1)/(ratio(P16, C16, na)-1))
             / np.log(P16.al[nb-1]/P16.al[na-1]))
assert -0.75 < dev_slope < -0.3
cf = P16.full(E1)[1]; j = np.array([n16-1, n16, n16+1]); a = P16.al[j]; w3 = np.array([.25, .5, .25])
nrm = np.sqrt(A2)*np.log(1.6)*a**(-g/2)
cL = w3@(cf[j]/np.sqrt(a)/nrm)/uL; cS = w3@(cf[P16.N+j]/a/nrm)/uS
assert abs(abs(cL)-1) < 0.01 and abs(cS/cL-1) < 0.01
NR = Basis(1.6, a0**2, None, 1e3*c); m = NR.n_at(1e8)
nr_slope = np.log(NR.err(m+4, -Z*Z/2)/NR.err(m, -Z*Z/2))/np.log(1.6**4)
assert abs(nr_slope+1.5) < 0.03
a_need = (abs(C2)*A2/eps)**(1/g); B = Basis(2.0, a_need); chk = B.err(B.n_at(a_need))
assert abs(abs(chk)/eps-1) < 0.05
plat = {b: max(abs(float(Basis(b, b**(i/4)).full(E1)[0]-E1)) for i in range(4)) for b in (2.0, 3.0)}
plat_slope = np.log(plat[2.0]/plat[3.0])/(1/np.log(2)-1/np.log(3))/(2*np.pi**2)
assert -1.2 < plat_slope < -0.55
assert abs(float(P16.full(E1)[0]-E1)) < 1e-6 and abs(float(P16.full(E2)[0]-E2)) < 1e-6

# shooting on w=Q/P, independent of the basis
def shoot(zt):
    V = (lambda r: -Z/r) if zt is None else (lambda r: -Z*erf(np.sqrt(zt)*r)/r)
    def miss(E):
        def f(t, w):
            r = np.exp(t); v = V(r)
            return -2*w+r*(v-E)/c-r*(2*c*c+E-v)*w*w/c
        r0 = 1e-10; w0 = q if zt is None else (V(r0)-E)*r0/(3*c)
        wi = -np.sqrt(-E/(2*c*c+E)); o = dict(method='DOP853', rtol=1e-12, atol=1e-16)
        return (solve_ivp(f, [np.log(r0), -np.log(Z)], [w0], **o).y[0, -1]
                - solve_ivp(f, [np.log(40/Z), -np.log(Z)], [wi], **o).y[0, -1])
    return brentq(miss, E1-1, E1+3, xtol=1e-10)
assert abs(shoot(None)-E1) < 1e-6
EG = shoot(zeta); G2 = Basis(2.0, a0**2, zeta)
assert abs(float(Basis(1.6, a0**2, zeta).full(E1)[0])-EG) < 1e-6
assert abs(float(G2.full(E1)[0])/EG-1) < 1e-6

# support of the Gaussian weights: first order explicitly, growth at imaginary r for orders 1-3
for r in (0.3, 1.0, 4.0):
    lhs = quad(lambda t: t*erf(t), 0, r)[0]/r**3
    assert abs(lhs/(quad(lambda s: (1-s*s)*np.exp(-s*s*r*r), 0, 1)[0]/np.sqrt(np.pi))-1) < 1e-9
sv = 100.0; k = np.arange(900); v = np.exp(k*np.log(sv)-gammaln(k+1))/(2*k+1)
g1 = v/(2*k+3); f2 = np.r_[0, (np.convolve(v, g1)[:900]*sv/(2*k+2))[:-1]]
g3 = np.convolve(v, f2)[:900]/(2*k+3); growth = [k@y/y.sum()/sv for y in (g1, f2, g3)]
assert all(i+0.9 < y < i+1 for i, y in enumerate(growth))

# Gaussian nucleus: scaling collapse, shift exponent, needed exponent, far tail
Ga, Gb = Basis(2.0, a0**2, zeta*2**8), Basis(2.0, a0**2, zeta*2**12); n0 = G2.n_at(zeta/16)
col = [(Ga.err(i+8), Gb.err(i+12)*16**g) for i in (n0, n0+2)]
assert all(abs(x-y) < 0.05*abs(y)+0.005*abs(col[0][1]) for x, y in col)
Ep = P2.full(E1)[0]
sh_slope = np.log(float(Gb.full(E1)[0]-Ep)/float(Ga.full(E1)[0]-Ep))/np.log(16)
assert abs(sh_slope+g) < 0.01
ns = range(G2.n_at(1e6), G2.n_at(1e13)); eG = {i: G2.err(i) for i in ns}; eP = {i: P2.err(i) for i in ns}
need = lambda e: 1+max(i for i in e if abs(e[i]) > eps)
nG, nP = need(eG), need(eP); n8 = G2.n_at(8*zeta)
assert abs(eG[n8]) < 0.05*abs(eP[n8]) and G2.al[nG-1] < 16*zeta and P2.al[nP-1] > 30*G2.al[nG-1]
i = G2.n_at(1024*zeta); cs = G2.full(E1)[1][G2.N:]*G2.al**-1.25; alt_ratio = cs[i+1]/cs[i]
assert abs(alt_ratio/-2**-x0-1) < 0.01
i = G2.n_at(256*zeta); tail = np.log(eG[i+4]/eG[i])/np.log(16); assert abs(tail+2*x0) < 0.08

A = a0**2
print(f"Z = {Z:.0f}, mass number = {mass_number}, c = {c:.6f} au, eps = {eps_eV:g} eV, beta = 2")
print(f"gamma = {g:.6f}, q = {q:.6f}, 1/gamma = {1/g:.5f}, h = {h:.6f}")
print(f"e^2 = {Eh*a0:.5f} eV A, bohr = {a0:.6f} A")
print(f"r_rms = {rms:.5e} A, zeta = {zeta/A:.5e} A^-2")
print(f"Z^2 scale = {Z*Z/A:.4e} A^-2, alpha_c = {(2*c*c/Z)**2/A:.4e} A^-2")
print(f"basis: alpha_min = {P2.al[0]/A:.0f} A^-2, reference size = {P2.N}, top = {P2.al[-1]/A:.3e} A^-2")
print(f"E(1s) point exact = {E1*Eh:.4f} eV, E(2s) = {E2*Eh:.4f} eV")
print(f"E(1s) Gaussian, shooting = {EG*Eh:.4f} eV, shift = {(EG-E1)*Eh:.4f} eV")
print(f"plateau beta=2: point {float(Ep-E1)*Eh:.3e} eV, Gaussian {(float(G2.full(E1)[0])-EG)*Eh:.3e} eV")
print(f"max plateau over 4 grid phases: beta=2 {plat[2.0]*Eh:.3e} eV, beta=3 {plat[3.0]*Eh:.3e} eV")
print(f"plateau slope in 1/h, units of 2 pi^2 = {plat_slope:.3f}")
print(f"aliasing amplitude of r^(gamma-1), beta=2 = {alias:.3e}")
print(f"discrete symbol root 2 mu - gamma = {2*mu0-g:.1e}")
print(f"alternating roots: x0 = {x0:.4f}, sigma = {sigma:.4f}, gamma/2 = {g/2:.4f}")
print(f"A^2(1s) = {A2/a0**(2*g+1):.5e}, A^2(2s) = {A2s/a0**(2*g+1):.5e} A^-(2gamma+1)")
print(f"C/Z (dimensionless): beta=2 {C2/Z:.5e}, beta=1.6 {C16/Z:.5e}")
print(f"local exponent d ln C/d ln h = {np.log(C2/C16)/np.log(h/np.log(1.6)):.3f}")
print(f"C A^2 (beta=2) = {C2*A2*Eh/A**g:.5e} eV A^-2gamma")
print(f"computed/law at {P2.al[n-1]/A:.3e} A^-2 and next: {ra:.4f}, {rb:.4f}; 2s mean {r2s:.4f}")
print(f"computed/law beta=1.6 at {P16.al[n16-1]/A:.3e} A^-2: {r16:.4f}")
print(f"slope of relative correction = {dev_slope:.3f}; nonrelativistic slope = {nr_slope:.3f}")
print(f"three-point mean of tight coefficients / transform weights (beta=1.6): large {abs(cL):.4f}, small {abs(cS):.4f}")
print(f"predicted alpha_need point = {a_need/A:.4e} A^-2 = {a_need:.4e} bohr^-2 = {a_need/zeta:.1f} zeta")
print(f"error found at that exponent = {chk*Eh:.4e} eV")
print(f"exponents per decade of accuracy = {np.log(10)/(g*h):.3f}")
print(f"on grid, point: n = {nP}, alpha = {P2.al[nP-1]/A:.4e} A^-2")
print(f"on grid, Gaussian: n = {nG}, alpha = {G2.al[nG-1]/A:.4e} A^-2 = {G2.al[nG-1]:.4e} bohr^-2 = {G2.al[nG-1]/zeta:.3f} zeta")
print("n, alpha_max/A^-2, alpha/zeta, point/eV, law/eV, Gaussian/eV")
for i in list(ns)[::2]:
    a = P2.al[i-1]
    print(f"{i} {a/A:.3e} {a/zeta:.3g} {eP[i]*Eh:.4e} {C2*A2*a**-g*Eh:.4e} {eG[i]*Eh:.4e}")
print("growth rate/zeta at imaginary r, orders 1-3, zeta|r^2|=100: " + ", ".join(f"{y:.3f}" for y in growth))
print("collapse ratios (zeta*2^8 vs zeta*2^12): " + ", ".join(f"{x/y:.4f}" for x, y in col))
print(f"shift exponent d ln shift/d ln zeta = {sh_slope:.4f}")
print(f"tight small coefficient ratio = {alt_ratio:.4f}, -beta^-x0 = {-2**-x0:.4f}")
print(f"Gaussian far-tail slope = {tail:.3f}, -2 x0 = {-2*x0:.3f}")
print("all assertions hold")
```

Printed output:

```
Z = 68, mass number = 166, c = 137.035999 au, eps = 0.001 eV, beta = 2
gamma = 0.868197, q = -0.265614, 1/gamma = 1.15181, h = 0.693147
e^2 = 14.39965 eV A, bohr = 0.529177 A
r_rms = 5.16454e-05 A, zeta = 5.62377e+08 A^-2
Z^2 scale = 1.6513e+04 A^-2, alpha_c = 1.0894e+06 A^-2
basis: alpha_min = 16 A^-2, reference size = 61, top = 1.845e+19 A^-2
E(1s) point exact = -67351.2812 eV, E(2s) = -17124.7657 eV
E(1s) Gaussian, shooting = -67336.1012 eV, shift = 15.1800 eV
plateau beta=2: point 1.617e-04 eV, Gaussian 1.617e-04 eV
max plateau over 4 grid phases: beta=2 1.993e-04 eV, beta=3 2.124e+00 eV
plateau slope in 1/h, units of 2 pi^2 = -0.882
aliasing amplitude of r^(gamma-1), beta=2 = 8.603e-08
discrete symbol root 2 mu - gamma = 1.3e-11
alternating roots: x0 = 0.5582, sigma = 0.3078, gamma/2 = 0.4341
A^2(1s) = 2.30871e+06, A^2(2s) = 3.60975e+05 A^-(2gamma+1)
C/Z (dimensionless): beta=2 6.50160e-03, beta=1.6 5.43542e-03
local exponent d ln C/d ln h = 0.461
C A^2 (beta=2) = 1.46977e+07 eV A^-2gamma
computed/law at 4.398e+12 A^-2 and next: 0.9999, 1.0001; 2s mean 1.0000
computed/law beta=1.6 at 4.523e+12 A^-2: 1.0000
slope of relative correction = -0.500; nonrelativistic slope = -1.499
three-point mean of tight coefficients / transform weights (beta=1.6): large 1.0001, small 1.0000
predicted alpha_need point = 5.1377e+11 A^-2 = 1.4387e+11 bohr^-2 = 913.6 zeta
error found at that exponent = 1.0002e-03 eV
exponents per decade of accuracy = 3.826
on grid, point: n = 36, alpha = 5.4976e+11 A^-2
on grid, Gaussian: n = 25, alpha = 2.6844e+08 A^-2 = 7.5170e+07 bohr^-2 = 0.477 zeta
n, alpha_max/A^-2, alpha/zeta, point/eV, law/eV, Gaussian/eV
19 4.194e+06 0.00746 2.6940e+01 2.6150e+01 2.0914e+01
21 1.678e+07 0.0298 7.9697e+00 7.8482e+00 3.9382e+00
23 6.711e+07 0.119 2.3738e+00 2.3554e+00 3.1722e-01
25 2.684e+08 0.477 7.0968e-01 7.0690e-01 9.3594e-04
27 1.074e+09 1.91 2.1257e-01 2.1215e-01 5.9048e-08
29 4.295e+09 7.64 6.3732e-02 6.3672e-02 7.2479e-09
31 1.718e+10 30.5 1.9118e-02 1.9109e-02 1.3124e-09
33 6.872e+10 122 5.7361e-03 5.7350e-03 2.6936e-10
35 2.749e+11 489 1.7213e-03 1.7212e-03 5.6875e-11
37 1.100e+12 1.96e+03 5.1655e-04 5.1656e-04 1.2084e-11
39 4.398e+12 7.82e+03 1.5502e-04 1.5503e-04 2.5800e-12
41 1.759e+13 3.13e+04 4.6522e-05 4.6527e-05 5.4983e-13
growth rate/zeta at imaginary r, orders 1-3, zeta|r^2|=100: 0.980, 1.970, 2.950
collapse ratios (zeta*2^8 vs zeta*2^12): 1.0000, 1.0030
shift exponent d ln shift/d ln zeta = -0.8680
tight small coefficient ratio = -0.6790, -beta^-x0 = -0.6791
Gaussian far-tail slope = -1.116, -2 x0 = -1.116
all assertions hold
```
